# Why a sharp p-n step reflects normally incident electrons in bilayer graphene: test program

```python
"""
Result under test: at a sharp symmetric p-n step, two-band bilayer graphene
reflects normally incident electrons perfectly, and at incidence angle phi
    T_bilayer = sin(2 phi)^2 / (2 - cos(2 phi))^2,
whereas monolayer graphene has T_monolayer = cos(phi)^2.

Symbols: V0 = half of the step height = kinetic energy on either side,
k = wavenumber at V0, phi = angle from the step normal, T and R = transmitted
and reflected flux fractions, r and t = amplitudes of modes whose first
spinor component is 1, gamma1 = interlayer coupling, v = band velocity,
v3 = trigonal-warping velocity, u = half of the layer energy splitting.

Method: every model is written as dy/dx = A y with a conserved flux y^+ F y.
Modes are eigenvectors of A, sorted by decay or by flux, then matched.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import minimize_scalar


def find_modes(generator, flux_matrix):
    rates, vectors = np.linalg.eig(generator)
    vectors = vectors / vectors[0]
    flux = np.real(np.sum(vectors.conj() * (flux_matrix @ vectors), axis=0))
    propagating = np.abs(rates.real) < 1e-7 * np.max(np.abs(rates))
    return rates, vectors, flux, propagating


def scatter(left, right, flux_matrix, transfer=None):
    """Return r, t, R, T for a wave arriving from the left."""
    size = len(left)
    if transfer is None:
        transfer = np.eye(size)
    rate_l, vec_l, flux_l, prop_l = find_modes(left, flux_matrix)
    rate_r, vec_r, flux_r, prop_r = find_modes(right, flux_matrix)
    incoming = np.flatnonzero(prop_l & (flux_l > 0))
    assert len(incoming) == 1
    incoming = incoming[0]
    out_l = np.flatnonzero(np.where(prop_l, flux_l < 0, rate_l.real > 0))
    out_r = np.flatnonzero(np.where(prop_r, flux_r > 0, rate_r.real < 0))
    assert len(out_l) + len(out_r) == size
    matrix = np.hstack([transfer @ vec_l[:, out_l], -vec_r[:, out_r]])
    amplitude = np.linalg.solve(matrix, -transfer @ vec_l[:, incoming])
    amp_l, amp_r = amplitude[:len(out_l)], amplitude[len(out_l):]
    r = np.sum(amp_l[prop_l[out_l]])
    t = np.sum(amp_r[prop_r[out_r]])
    weight_l = np.where(prop_l[out_l], -flux_l[out_l], 0.0)
    weight_r = np.where(prop_r[out_r], flux_r[out_r], 0.0)
    R = np.sum(weight_l * np.abs(amp_l)**2) / flux_l[incoming]
    T = np.sum(weight_r * np.abs(amp_r)**2) / flux_l[incoming]
    assert abs(R + T - 1) < 1e-6
    return r, t, R, T


# Two-band bilayer, energies in V0 and lengths in 1/k.
# y = (a, b, a' - ky a, b' + ky b), with a and b the spinor components.
def two_band(kinetic, ky):
    return np.array([[ky, 0, 1, 0],
                     [0, -ky, 0, 1],
                     [0, kinetic, ky, 0],
                     [kinetic, 0, 0, -ky]], dtype=complex)


FLUX2 = np.zeros((4, 4), dtype=complex)
FLUX2[0, 3] = FLUX2[1, 2] = 1j
FLUX2[3, 0] = FLUX2[2, 1] = -1j


def bilayer(phi):
    ky = np.sin(phi)
    return scatter(two_band(1, ky), two_band(-1, ky), FLUX2)


# Models linear in momentum: H = J kx + H0, flux matrix J.
def linear_generator(J, H0, kinetic):
    return 1j * np.linalg.solve(J, kinetic * np.eye(len(J)) - H0)


SX = np.array([[0, 1], [1, 0]], dtype=complex)
SY = np.array([[0, -1j], [1j, 0]])


def monolayer(phi):
    H0 = np.sin(phi) * SY
    return scatter(linear_generator(SX, H0, 1),
                   linear_generator(SX, H0, -1), SX)


def four_band_matrix(kx, ky, hv, gamma, hv3, warp_angle, u):
    """Basis A1, B1, A2, B2; B1 and A2 are the coupled dimer sites."""
    p = kx + 1j * ky
    H = np.diag([u, u, -u, -u]).astype(complex)
    H[1, 0] = H[3, 2] = hv * p
    H[0, 1] = H[2, 3] = hv * np.conj(p)
    H[1, 2] = H[2, 1] = gamma
    H[0, 3] = hv3 * p * np.exp(3j * warp_angle)
    H[3, 0] = np.conj(H[0, 3])
    return H


def four_band(phi, energy, hv, gamma, hv3=0.0, warp_angle=0.0, u=0.0):
    k4 = np.sqrt(energy * (energy + gamma)) / hv
    args = (hv, gamma, hv3, warp_angle, u)
    J = four_band_matrix(1, 0, *args) - four_band_matrix(0, 0, *args)
    H0 = four_band_matrix(0, k4 * np.sin(phi), *args)
    return scatter(linear_generator(J, H0, energy),
                   linear_generator(J, H0, -energy), J)


def ramp(phi, width, slices=300):
    """Linear potential ramp of given width (in 1/k) in the two-band model."""
    ky = np.sin(phi)
    transfer = np.eye(4, dtype=complex)
    for j in range(slices):
        kinetic = 1 - 2 * (j + 0.5) / slices
        transfer = expm(two_band(kinetic, ky) * width / slices) @ transfer
    return scatter(two_band(1, ky), two_band(-1, ky), FLUX2, transfer)


def T_formula(phi):
    return np.sin(2 * phi)**2 / (2 - np.cos(2 * phi))**2


def unipolar_T(e_left, e_right):
    q1, q2 = np.sqrt(abs(e_left)), np.sqrt(abs(e_right))
    return 4 * q1 * q2 / (q1 + q2)**2


# Flux conservation of the generators, tested away from special values.
A_test = two_band(0.37, 0.61)
assert np.allclose(A_test.conj().T @ FLUX2 + FLUX2 @ A_test, 0)

# Derived amplitudes against numerical mode matching, both signs of angle.
for phi in np.radians([-70, -33, -5, 0, 8, 25, 45, 62, 80]):
    S, C = np.sin(phi), np.cos(phi)
    r, t, R, T = bilayer(phi)
    common = -1j * np.exp(2j * phi) / (1 + 2 * S**2)
    assert abs(t - common * np.sin(2 * phi)) < 1e-9
    assert abs(r - common * (C * np.sqrt(1 + S**2) + 3j * S**2)) < 1e-9
    assert abs(T - T_formula(phi)) < 1e-9
    r1, t1, R1, T1 = monolayer(phi)
    assert abs(t1 - np.exp(1j * phi) * C) < 1e-9
    assert abs(r1 - 1j * np.exp(1j * phi) * S) < 1e-9
    assert abs(T1 - C**2) < 1e-9

r_normal, t_normal, R_normal, T_normal = bilayer(0.0)
assert abs(r_normal + 1j) < 1e-10 and T_normal < 1e-18
assert abs(bilayer(0.01)[3] / (4 * 0.01**2) - 1) < 1e-3

# Four-band model, continuity of the wave function only: low-energy limit.
angles = np.radians([10, 30, 50, 70])
errors = [max(abs(four_band(p, ratio, 1.0, 1.0)[3] - T_formula(p))
              for p in angles) for ratio in (1e-3, 1e-4)]
assert errors[1] < 1e-3 and errors[0] > 5 * errors[1]

# Normal incidence: any bipolar step reflects, a unipolar step transmits.
assert scatter(two_band(1, 0), two_band(-0.3, 0), FLUX2)[3] < 1e-18
for e1, e2 in ((1.7, 0.5), (-0.5, -1.7)):
    T_uni = scatter(two_band(e1, 0), two_band(e2, 0), FLUX2)[3]
    assert abs(T_uni - unipolar_T(e1, e2)) < 1e-9
assert ramp(0.0, 3.0)[3] < 1e-10
assert abs(ramp(np.radians(30), 0.002)[3] - 1 / 3) < 1e-3

# Maximum over angle, and average over transverse momentum.
best = minimize_scalar(lambda p: -bilayer(p)[3], bounds=(0.05, 1.5),
                       method="bounded", options={"xatol": 1e-8})
assert abs(np.degrees(best.x) - 30) < 1e-3 and abs(-best.fun - 1 / 3) < 1e-9
nodes, weights = np.polynomial.legendre.leggauss(24)
nodes, weights = (nodes + 1) / 2, weights / 2
mean_bi = sum(w * bilayer(np.arcsin(s))[3] for s, w in zip(nodes, weights))
mean_mono = sum(w * monolayer(np.arcsin(s))[3] for s, w in zip(nodes, weights))
mean_closed = 5 * np.arctan(np.sqrt(2)) / (2 * np.sqrt(2)) - 1.5
assert abs(mean_bi - mean_closed) < 1e-8 and abs(mean_mono - 2 / 3) < 1e-8

# Worked example: energies in eV, lengths in nm.
gamma1, velocity, velocity3, V0, u_bias = 0.39, 1.0e6, 1.0e5, 0.050, 0.005
ramp_width, p_length = 20.0, 20.0
hv = const.hbar * velocity / const.e * 1e9
hv3 = const.hbar * velocity3 / const.e * 1e9
mass = gamma1 * const.e / (2 * velocity**2)
k = np.sqrt(2 * mass * V0 * const.e) / const.hbar * 1e-9
density = k**2 / np.pi * 1e14
conductance_quantum = const.e**2 / const.h


def resistance_width(mean_T):
    """Ballistic resistance times width in ohm um, four spin-valley copies."""
    per_um = 4 * conductance_quantum * (k * 1e3 / np.pi) * mean_T
    return 1 / per_um


# Finite p region between two n regions, normal incidence.
barrier = expm(two_band(-1, 0) * k * p_length)
T_barrier = scatter(two_band(1, 0), two_band(1, 0), FLUX2, barrier)[3]
assert abs(T_barrier * np.cosh(k * p_length)**2 - 1) < 1e-6

# Four-band model at the example's energy.
deg30 = np.radians(30)
T4_normal = four_band(0, V0, hv, gamma1)[3]
T4_30 = four_band(deg30, V0, hv, gamma1)[3]
T_warp_even = four_band(0, V0, hv, gamma1, hv3, 0.0)[3]
T_warp_odd = four_band(0, V0, hv, gamma1, hv3, deg30)[3]
T_bias = four_band(0, V0, hv, gamma1, u=u_bias)[3]
assert T4_normal < 1e-15 and T_warp_even < 1e-15
assert T_warp_odd > 1e-4 and T_bias > 1e-4


def thermal_leak(temperature):
    """Thermally averaged T at normal incidence from energies beyond +-V0."""
    kT = const.k * temperature / const.e

    def integrand(E):
        return unipolar_T(E + V0, E - V0) / (4 * kT * np.cosh(E / (2 * kT))**2)
    return 2 * quad(integrand, V0, V0 + 40 * kT, limit=200)[0]


T_ramp_normal = ramp(0.0, k * ramp_width)[3]
T_ramp_30 = ramp(deg30, k * ramp_width)[3]
assert T_ramp_normal < 1e-8

print(f"interlayer coupling gamma1 (rough input): {gamma1:.2f} eV")
print(f"band velocity v (rough input): {velocity:.2e} m/s")
print(f"warping velocity v3 (rough input): {velocity3:.2e} m/s")
print(f"half step height V0 (chosen): {V0*1e3:.1f} meV")
print(f"effective mass: {mass/const.m_e:.4f} electron masses")
print(f"wavenumber k: {k:.4f} 1/nm")
print(f"two-band decay length 1/k at normal incidence: {1/k:.2f} nm")
print(f"two-band carrier density on each side: {density:.3e} 1/cm2")
print(f"bilayer r at 0 deg: {r_normal.real:+.4f} {r_normal.imag:+.4f} i")
print(f"bilayer R at 0 deg: {R_normal:.6f}")
print(f"bilayer T at 0 deg (rounding level): {T_normal:.1e}")
print(f"monolayer T at 0 deg: {monolayer(0.0)[3]:.6f}")
for degree in (5, 15, 30, 45, 60, 75):
    phi = np.radians(degree)
    print(f"T at {degree} deg: bilayer {bilayer(phi)[3]:.4f}, "
          f"monolayer {monolayer(phi)[3]:.4f}")
print(f"bilayer maximum: T = {-best.fun:.4f} at {np.degrees(best.x):.2f} deg")
print(f"mean T over transverse momentum, bilayer: {mean_bi:.4f}")
print(f"mean T over transverse momentum, monolayer: {mean_mono:.4f}")
print(f"resistance x width, two-band bilayer: {resistance_width(mean_bi):.1f} ohm um")
print(f"resistance x width, monolayer at equal density: "
      f"{resistance_width(mean_mono):.1f} ohm um")
print(f"four-band limit, largest T error at V0/gamma1=1e-3: {errors[0]:.1e}")
print(f"four-band limit, largest T error at V0/gamma1=1e-4: {errors[1]:.1e}")
print(f"V0/gamma1 in the example: {V0/gamma1:.3f}")
print(f"four-band wavenumber: {np.sqrt(V0*(V0+gamma1))/hv:.4f} 1/nm")
print(f"four-band T at 0 deg (rounding level): {T4_normal:.1e}")
print(f"four-band T at 30 deg: {T4_30:.4f}")
print(f"T at 0 deg, warping, swap symmetry kept: {T_warp_even:.1e}")
print(f"T at 0 deg, warping, crystal turned 30 deg: {T_warp_odd:.4f}")
print(f"layer energies for the bias test: +-{u_bias*1e3:.1f} meV")
print(f"T at 0 deg with this layer bias: {T_bias:.4f}")
print(f"ramp width: {ramp_width:.1f} nm, k x width = {k*ramp_width:.2f}")
print(f"T at 0 deg with ramp (rounding level): {T_ramp_normal:.1e}")
print(f"two-band T at 30 deg with ramp: {T_ramp_30:.3e}")
print(f"two-band T at 0 deg through a {p_length:.0f} nm p region: {T_barrier:.3e}")
for temperature in (77, 300):
    print(f"thermal mean T at 0 deg, {temperature} K: "
          f"{thermal_leak(temperature):.3e} "
          f"(kT = {const.k*temperature/const.e*1e3:.2f} meV)")
print("finished without a failed check")
```

Printed output:

```
interlayer coupling gamma1 (rough input): 0.39 eV
band velocity v (rough input): 1.00e+06 m/s
warping velocity v3 (rough input): 1.00e+05 m/s
half step height V0 (chosen): 50.0 meV
effective mass: 0.0343 electron masses
wavenumber k: 0.2122 1/nm
two-band decay length 1/k at normal incidence: 4.71 nm
two-band carrier density on each side: 1.433e+12 1/cm2
bilayer r at 0 deg: +0.0000 -1.0000 i
bilayer R at 0 deg: 1.000000
bilayer T at 0 deg (rounding level): 5.2e-31
monolayer T at 0 deg: 1.000000
T at 5 deg: bilayer 0.0293, monolayer 0.9924
T at 15 deg: bilayer 0.1944, monolayer 0.9330
T at 30 deg: bilayer 0.3333, monolayer 0.7500
T at 45 deg: bilayer 0.2500, monolayer 0.5000
T at 60 deg: bilayer 0.1200, monolayer 0.2500
T at 75 deg: bilayer 0.0304, monolayer 0.0670
bilayer maximum: T = 0.3333 at 30.00 deg
mean T over transverse momentum, bilayer: 0.1888
mean T over transverse momentum, monolayer: 0.6667
resistance x width, two-band bilayer: 506.2 ohm um
resistance x width, monolayer at equal density: 143.3 ohm um
four-band limit, largest T error at V0/gamma1=1e-3: 4.4e-04
four-band limit, largest T error at V0/gamma1=1e-4: 4.4e-05
V0/gamma1 in the example: 0.128
four-band wavenumber: 0.2253 1/nm
four-band T at 0 deg (rounding level): 5.0e-31
four-band T at 30 deg: 0.3902
T at 0 deg, warping, swap symmetry kept: 4.5e-31
T at 0 deg, warping, crystal turned 30 deg: 0.0650
layer energies for the bias test: +-5.0 meV
T at 0 deg with this layer bias: 0.0390
ramp width: 20.0 nm, k x width = 4.24
T at 0 deg with ramp (rounding level): 2.5e-31
two-band T at 30 deg with ramp: 3.620e-01
two-band T at 0 deg through a 20 nm p region: 8.249e-04
thermal mean T at 0 deg, 77 K: 5.888e-04 (kT = 6.64 meV)
thermal mean T at 0 deg, 300 K: 1.939e-01 (kT = 25.85 meV)
finished without a failed check
```
